How thin must a film be for the Stoney formula?

**Question.** A strained epitaxial film bends its substrate, and the Stoney formula relates the curvature to the film stress on the assumption that the film is very thin. If film and substrate have equal elastic moduli, how large is the leading error from the finite film thickness, how does it scale, and how thin must the film be for one per cent accuracy?

**Answer.** The answer depends on which stress is meant, so the definitions come first.

The film has thickness h_f, the substrate h_s, and

h = h_f/h_s,  H = h_s + h_f.

The misfit strain ε_m is the elastic in-plane strain the film would have on a flat, rigid substrate, with tension positive. It is uniform and refers to the unstrained substrate lattice. The interface is coherent, deformation is linear and deflections are small. Let z point from substrate to film, and let the curvature κ be positive when the film side is concave.

**The modulus that matters**

Away from the edges, the in-plane displacements are (e0 − κz)x and (e0 − κz)y. The deflection is κ(x² + y²)/2 plus a function of z. The shear strain in the xz plane is then −κx + κx = 0, and likewise for yz. The elastic in-plane strain, equal in both directions, is

e = e0 − κz in the substrate,
e = e0 − κz + ε_m in the film.

For a cubic crystal with a (001) surface, zero normal stress requires

2C12 e + C11 e_z = 0, so e_z = −2C12 e/C11.

The in-plane stress is therefore

σ = (C11 + C12)e + C12 e_z = M e,
M = C11 + C12 − 2C12²/C11.

This stress depends on z alone and acts in the plane, so internal equilibrium holds. "Equal moduli" thus means equal biaxial moduli M. At the free edge this solution satisfies zero total force and zero total moment, but not zero stress at each height. The mismatch disturbs a border a few plate thicknesses wide, which is neglected.

**Curvature for equal moduli**

Measure z from the midplane of the whole plate. The stress is M(e0 − κz) everywhere, plus Mε_m in the film. Zero force per unit width gives

M e0 H + M ε_m h_f = 0, so e0 = −ε_m h_f/H.

For the moment, the e0 term integrates to zero by symmetry, and the integral of z² over the plate is H³/12. The film is centred at

H/2 − h_f/2 = h_s/2.

Zero moment then reads

−MκH³/12 + M ε_m h_f h_s/2 = 0,

κ = 6ε_m h_f h_s/H³.

The Stoney curvature is the limit of a very thin film, H → h_s. With the misfit stress σ_m = Mε_m it is

κ_St = 6ε_m h_f/h_s² = 6σ_m h_f/(M h_s²).

Dividing the two results gives

κ/κ_St = h_s³/H³ = (1 + h)⁻³ = 1 − 3h + 6h² − …

The leading relative correction is −3h. Its origin can be read from the moment equation. The misfit force Mε_m h_f acts at the distance h_s/2 from the midplane, whatever the film thickness. What changes is the bending stiffness, which grows from Mh_s³/12 to MH³/12. For equal moduli the added stiffness is the whole correction.

At fixed misfit and film thickness, κ_St grows as 1/h_s² when the substrate is thinned, while the leading correction to the curvature itself grows as 1/h_s³. The full and leading corrections are:

h = 1/1000: −0.299 % and −0.300 %
h = 1/300: −0.993 % and −1.000 %
h = 1/100: −2.94 % and −3.00 %
h = 1/30: −9.37 % and −10.0 %
h = 1/10: −24.9 % and −30.0 %

The linear estimate overstates the correction because the next term, +6h², has the opposite sign.

For one per cent accuracy the linear estimate gives 3h = 0.01, or h = 1/300. The full formula depends slightly on what the error is relative to:

relative to κ_St: (1 + h)⁻³ = 0.99, h = 1/298,
relative to the true κ: (1 + h)³ = 1.01, h = 1/301.

**If the actual film stress is meant**

Bending and stretching of the substrate relieve part of the misfit stress. The mean film stress σ̄ is the stress at the film's centre, z = h_s/2, because the stress is linear in z:

σ̄ = M(ε_m + e0 − κh_s/2)
= σ_m[1 − h_f/H − 3h_f h_s²/H³].

Here 1 − h_f/H = 1/(1 + h), and h_f h_s²/H³ = h/(1 + h)³. Over a common denominator,

σ̄ = σ_m[(1 + h)² − 3h]/(1 + h)³
= σ_m(1 − h + h²)/(1 + h)³.

To first order the film loses a fraction 4h of its misfit stress: h through uniform strain and 3h through bending. If σ̄ replaces σ_m in the Stoney formula, the factors (1 + h)³ cancel:

κ/κ_St(σ̄) = 1/(1 − h + h²) = 1 + h + O(h³).

The correction has changed sign and is three times smaller. One per cent accuracy now requires h below about 1/100. The limit of 1/300 therefore belongs to the misfit stress, the quantity that gives the lattice misfit directly.

**Unequal moduli**

Let m = M_f/M_s. Measure z from the interface, in units of h_s, and stress in units of M_s. Let e_i be the substrate strain at the interface and k = κh_s. The integrals of modulus times 1, z and z² are

A = 1 + mh,
B = (mh² − 1)/2,
C = (1 + mh³)/3.

Force and moment balance are

A e_i − B k + mhε_m = 0,
B e_i − C k + mh²ε_m/2 = 0.

The first gives e_i = (Bk − mhε_m)/A. Inserting this in the second and multiplying by A gives

k(AC − B²) = mhε_m(Ah/2 − B).

The two brackets are

Ah/2 − B = (h + mh² − mh² + 1)/2 = (1 + h)/2,

AC − B² = [4(1 + mh)(1 + mh³) − 3(1 − mh²)²]/12
= [1 + 4mh + 6mh² + 4mh³ + m²h⁴]/12.

Stoney's value with σ_m = M_f ε_m is k_St = 6mhε_m, so

κ/κ_St = (1 + h)/(1 + 4mh + 6mh² + 4mh³ + m²h⁴)
≈ 1 + (1 − 4m)h.

For m = 1 the denominator is (1 + h)⁴ and the earlier result returns. A film stiffer than the substrate makes the correction larger than for equal moduli. For m = 1/4 the first-order term vanishes.

**An AlGaAs film on GaAs**

Take an 8 µm film of Al0.5Ga0.5As on (001) GaAs. Rough typical elastic constants are C11 = 119 GPa and C12 = 54 GPa, used for both materials. Then

M = 119 + 54 − 2 × 54²/119 = 124 GPa,
ν = C12/(C11 + C12) = 0.312.

A rough room-temperature misfit of −7.0 × 10⁻⁴ gives σ_m = −86.8 MPa, a compression.

For a wafer 150 mm across with a 650 µm substrate, h = 8/650 = 0.0123 and

κ_St = 6 × (−7.0 × 10⁻⁴) × (8 × 10⁻⁶ m)/(650 × 10⁻⁶ m)² = −0.0795 m⁻¹,
κ = κ_St/(1.0123)³ = −0.0767 m⁻¹.

The correction is −3.6 %. With radius R = 75 mm the bow κR²/2 is −216 µm, the film side being convex. Putting the bilayer curvature into the Stoney formula returns −83.7 MPa instead of −86.8 MPa. The actual mean film stress is −82.6 MPa, so the inferred value lies between the two. One per cent accuracy would need a film below 650/300 = 2.2 µm.

Now thin the substrate to 150 µm and take a disc-shaped chip 10 mm across, with the film and its misfit held fixed and no grinding damage left. Then h = 0.0533, κ_St = −1.49 m⁻¹ and κ = −1.28 m⁻¹. The correction is −14.4 %, against −16.0 % from −3h. The inferred stress is −74.3 MPa, the bow is −16.0 µm, and the one per cent film limit is 0.50 µm.

**Large deflection**

A disc cannot become a spherical cap without stretching. Treat it as an isotropic plate with E = M(1 − ν), let u be the radial displacement, and let w' = κr be the slope. The strains averaged over the thickness are ε_r = u' + w'²/2 and ε_θ = u/r, so

(rε_θ)' − ε_r = −κ²r²/2.

Force balance requires N_θ = (rN_r)', where N_r and N_θ are forces per unit width. Try

N_r = a(R² − r²), N_θ = a(R² − 3r²),

which leaves the edge free. With EHε_r = N_r − νN_θ and EHε_θ = N_θ − νN_r, the terms in ν cancel:

(rN_θ)' − N_r = −8ar² = −EHκ²r²/2, so a = EHκ²/16.

The stretching energy per area is (N_r² + N_θ² − 2νN_rN_θ)/(2EH). Averaged over the disc, N_r² gives a²R⁴/3, N_θ² gives a²R⁴, and the cross term gives zero. The mean is EHκ⁴R⁴/384. If κ_0 is the small-deflection curvature, the bending energy is MH³(κ − κ_0)²/12 plus a constant. Setting the derivative of the sum to zero gives

κ_0 − κ = (1 − ν)κ³R⁴/(16H²).

The fractional loss is about (1 − ν)κ_0²R⁴/(16H²), or 1.8 % for the wafer. A numerical collocation solution of the axisymmetric von Karman plate equations, which lets the curvature vary with radius, gives a 1.7 % loss of average curvature (edge slope divided by R). The bow falls somewhat more, from 216 to about 210 µm. GaAs is stiffer along the in-plane ⟨110⟩ directions than this isotropic plate; with the cubic constants (C44 ≈ 59.5 GPa) the loss of average curvature rises to about 2.0 %. The loss is thus about half the thickness correction, and it has the same sign. For the chip the loss is 0.17 %.

**Gravity**

A disc supported at its edge sags under its weight per area q = ρgH, where ρ is the density and g the acceleration of gravity. Its stiffness is D = EH³/[12(1 − ν²)]. The plate equation D∇⁴w = q, with w now measured downward, has the regular solution

w = qr⁴/(64D) + c r² + w_0.

Zero edge moment, w'' + νw'/r = 0 at R, gives c = −q(6 + 2ν)R²/[64D(1 + ν)]. Zero deflection at R then gives the central sag

w_0 = qR⁴(5 + ν)/[64D(1 + ν)].

With ρ = 5.32 g/cm³ this is 31 µm for the wafer, 14 % of the bow, and 0.01 µm for the chip. Cubic anisotropy lowers the wafer value to about 30 µm. In linear theory the sag and the film's bow superpose, with the same or opposite sign depending on which side faces up, so the difference between measurements before and after growth, on the same support, removes most of it. For the wafer about 3 µm, roughly 1.5 % of the bow, remains, because the added film and the stretching of the bowed plate both make the grown wafer sag less than the bare one.

**Thickness, modulus and temperature**

Since κ_St varies as 1/h_s², a substrate 10 µm thicker than assumed lowers the Stoney curvature by 3.0 % for the wafer and 12.1 % for the chip. Either change is comparable with the thickness correction.

A film modulus 3 % higher, at fixed misfit, raises the curvature by 2.9 % for the wafer and 2.4 % for the chip. The misfit stress itself rises by 3 %, but the ratio κ/κ_St falls as m grows, which takes back the difference.

GaAs expands more than the film, by roughly 0.6 ppm/K. Warming by 60 K therefore makes the misfit less compressive by 3.6 × 10⁻⁵ and reduces the curvature by 5.1 %, a figure proportional to this rough expansion difference. It does not alter the ratio to Stoney if the moduli and thicknesses are held fixed.

**Dislocations**

At a growth temperature of 973 K, taking room temperature as 300 K, the misfit is

−7.0 × 10⁻⁴ + 0.6 × 10⁻⁶ × 673 = −2.96 × 10⁻⁴.

Call its magnitude f. Suppose dislocations relieve a strain δ. The film's energy per area is then Mh_f(f − δ)². Misfit dislocations whose Burgers vector, of length b, lies at 60° to the line each relieve b/2. Two perpendicular sets therefore need a line length 4δ/b per area. With shear modulus μ, an isotropic estimate of the energy per length is

Λ = μb²(1 − ν/4)[ln(h_f/b) + 1]/[4π(1 − ν)],

where the 1 is a rough allowance for the core. Minimizing the total over δ gives

−2Mh_f(f − δ) + 4Λ/b = 0.

Using M = 2μ(1 + ν)/(1 − ν), the residual strain is

f − δ = b(1 − ν/4)[ln(h_f/b) + 1]/[4π(1 + ν)h_f].

Setting δ = 0 and b = 0.40 nm gives a critical thickness of about 0.63 µm, far below 8 µm. At 8 µm the equilibrium residual strain is about 3 × 10⁻⁵. Full relaxation to this value at growth would remove about 2.7 × 10⁻⁴ of misfit, or 38 % of the room-temperature curvature. This is the equilibrium limit of the model; slow dislocation formation and motion can leave the film more strained. The numbers are rough. The μ used here equals (C11 − C12)/2, the softest shear modulus of the crystal; the cubic line energy is about 30 % larger and gives 0.87 µm and 4 × 10⁻⁵. The growth misfit is a difference of two rough inputs: an expansion difference of 0.87 ppm/K instead of 0.6 gives f ≈ 1.2 × 10⁻⁴, a critical thickness of about 1.8 µm and a loss of about 12 %.

**Beside a real device**

Eight micrometres is of the order of the total layer thickness in a GaAs-based vertical-cavity laser, most of it in two mirror stacks. A real stack alternates layers of different aluminium content, which the example replaces by one average film, and a real chip is usually rectangular. With the inputs used here, the largest possible departure is a loss of coherence: full relaxation at growth temperature would lower the curvature by 38 %. That figure depends strongly on the expansion difference and falls to about 12 %, the size of the uncorrected gravity sag, at 0.87 ppm/K. If the retained misfit is uniform and enters both formulas, however, the factor (1 + h)⁻³ is unchanged.

The rule h_f < h_s/300 thus limits one error to one per cent, for equal biaxial moduli and for the misfit stress. It does not make the whole stress measurement accurate to one per cent: for this wafer, gravity, substrate thickness and large deflection can each contribute more than that.

Numbers in the example were calculated in double precision.
